# Why isolated octahedral oxygen gives no Snoek peak in fcc metals: verification in Python

```python
"""Result under test: isolated, centred octahedral oxygen in an fcc metal has
no Snoek relaxation, whereas octahedral oxygen in a bcc metal has one with
  dJ = 2 c V (L1-L2)^2 (1-3G) / (9 kT),   tau = 1/(6 w).
c: oxygen per host atom; V: volume per host atom; L1, L2: strain per unit c
along and across the site axis; n: unit tension axis;
G = n1^2 n2^2 + n2^2 n3^2 + n3^2 n1^2; w: jump rate to one neighbour site.
Lattice positions are in units of the cubic lattice parameter a.
The model site energy serves to test symmetry, not to predict a material.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

kB, eV, hbar = const.k, const.e, const.hbar
I3 = np.eye(3)
rng = np.random.default_rng(4)


def lattice(basis):
    cells = np.array(list(itertools.product(range(-4, 5), repeat=3)), float)
    return (cells[:, None, :] + np.array(basis)[None, :, :]).reshape(-1, 3)


fcc = lattice([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
bcc = lattice([[0, 0, 0], [.5, .5, .5]])
fcc_sites = np.array([[.5, .5, .5], [.5, 0, 0], [0, .5, 0], [0, 0, .5]])
bcc_sites = np.array([[.5, 0, 0], [0, .5, 0], [0, 0, .5],
                      [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])


def neighbours(host, point, radius):
    rel = host - point
    return rel[np.linalg.norm(rel, axis=1) < radius + 1e-6]


def site_energy(host, point, deform=I3):
    """Model energy in eV: pair repulsion plus a many-body attraction."""
    rel = neighbours(host, point, 3.0) @ deform.T
    r = np.linalg.norm(rel, axis=1)
    return 20*np.exp(-r/0.12).sum() - 0.5*np.sqrt(np.exp(-r/0.25).sum())


def dipole(host, point, h=1e-4):
    """Minus the strain derivative of the site energy."""
    P = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            e = np.zeros((3, 3))
            e[i, j] += h/2
            e[j, i] += h/2
            P[i, j] = -(site_energy(host, point, I3 + e)
                        - site_energy(host, point, I3 - e))/(2*h)
    return P


cubic_ops = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((-1, 1), repeat=3):
        R = np.zeros((3, 3), int)
        for row in range(3):
            R[row, perm[row]] = signs[row]
        cubic_ops.append(R)


def site_ops(host, point):
    pts = np.rint(4*neighbours(host, point, 1.2)).astype(int)
    target = set(map(tuple, pts))
    return [R for R in cubic_ops if set(map(tuple, pts @ R.T)) == target]


def project(ops, T):
    return sum(R @ T @ R.T for R in ops)/len(ops)


def anisotropy(T):
    return np.linalg.norm(T - np.trace(T)*I3/3)


# Symmetry found from the atomic positions, applied to an arbitrary tensor.
trial = rng.normal(size=(3, 3))
trial = trial + trial.T
ops_fcc = site_ops(fcc, fcc_sites[0])
ops_bcc = site_ops(bcc, bcc_sites[0])
ops_tet = site_ops(fcc, np.array([.25, .25, .25]))
off_axis = np.array([1, 1, 1])
pair_axis = np.array([1, 1, 0])
ops_off = [R for R in ops_fcc if np.array_equal(R @ off_axis, off_axis)]
ops_pair = [R for R in ops_fcc if np.array_equal(R @ pair_axis, pair_axis)
            or np.array_equal(R @ pair_axis, -pair_axis)]
assert (len(ops_fcc), len(ops_bcc), len(ops_tet)) == (48, 16, 24)
assert (len(ops_off), len(ops_pair)) == (6, 8)
assert anisotropy(project(ops_fcc, trial)) < 1e-12
assert anisotropy(project(ops_tet, trial)) < 1e-12
for ops in (ops_bcc, ops_off, ops_pair):
    assert anisotropy(project(ops, trial)) > 1e-3

# Dipoles obtained from the energy, without imposing symmetry on the tensor.
# Oxygen is held at the site centre: with these rigid host atoms the bcc centre
# is unstable against sideways displacement.
P_fcc = dipole(fcc, fcc_sites[0])
P_bcc = dipole(bcc, bcc_sites[0])
P_tet = dipole(fcc, np.array([.25, .25, .25]))
assert anisotropy(P_fcc) < 1e-7 and anisotropy(P_tet) < 1e-7
assert abs(P_bcc[0, 0] - P_bcc[1, 1]) > 0.1
assert abs(P_bcc[1, 1] - P_bcc[2, 2]) < 1e-7
assert np.max(np.abs(P_bcc - np.diag(np.diag(P_bcc)))) < 1e-7

# Finite uniform strain, including shear.
strain = np.array([[.010, .008, .003], [.008, -.006, .004],
                   [.003, .004, .002]])
F = I3 + strain
E_fcc = np.array([site_energy(fcc, s, F) for s in fcc_sites])
E_bcc = np.array([site_energy(bcc, s, F) for s in bcc_sites])
E_tet = [site_energy(fcc, np.array([q, q, q]), F) for q in (.25, .75)]
assert np.ptp(E_fcc) < 1e-10 and abs(E_tet[0] - E_tet[1]) < 1e-10
assert np.ptp(E_bcc) > 1e-3


def find_jumps(sites, length):
    found = []
    for i, start in enumerate(sites):
        for j, end in enumerate(sites):
            for shift in itertools.product((-1, 0, 1), repeat=3):
                d = end + np.array(shift) - start
                if abs(np.linalg.norm(d) - length) < 1e-9:
                    found.append((i, j, d))
    return found


def rate_matrix(jumps, size, site_x, saddle_x, prefactor):
    """Energies site_x and saddle_x are in units of kT."""
    W = np.zeros((size, size))
    for (i, j, d), barrier in zip(jumps, saddle_x):
        rate = prefactor*np.exp(site_x[i] - barrier)
        W[j, i] += rate
        W[i, i] -= rate
    return W


fcc_jumps = find_jumps(fcc_sites, np.sqrt(.5))
bcc_jumps = find_jumps(bcc_sites, .5)
assert len(fcc_jumps) == 12*4 and len(bcc_jumps) == 4*6

# Rough round parameters: niobium-like bcc and copper-like fcc.
freq = 1.0
omega = 2*np.pi*freq
a_b, c_b, Y_b = 0.33e-9, 1e-3, 150e9
Q_b, nu_b, L1, L2 = 1.15*eV, 1e14, 0.45, -0.05
V_b = a_b**3/2
a_f, c_f, Y_f = 0.36e-9, 1e-5, 70e9
Q_f, nu_f, L_f = 0.70*eV, 1e13, 0.20
V_f = a_f**3/4
T_b = Q_b/(kB*np.log(6*nu_b/omega))
T_f = Q_f/(kB*np.log(12*nu_f/omega))
kT_b, kT_f = kB*T_b, kB*T_f

# Strained fcc kinetics: barriers become anisotropic, populations do not.
# Midpoints of straight jumps stand in for the saddles. The model's easier path
# bends through a tetrahedral site, and the strained rates along it differ less.
saddles = np.array([site_energy(fcc, fcc_sites[i] + d/2, F)
                    for i, j, d in fcc_jumps])
x_scale = eV/kT_f
W_f = rate_matrix(fcc_jumps, 4, (E_fcc - E_fcc[0])*x_scale,
                  (saddles - saddles.min())*x_scale, 1.0)
barrier_ratio = np.exp(np.ptp(saddles)*x_scale)
assert barrier_ratio > 2
assert np.max(np.abs(W_f @ np.full(4, .25))) < 1e-9*np.max(np.abs(W_f))
system = np.vstack([W_f/np.max(np.abs(W_f)), np.ones(4)])
pop_f = np.linalg.lstsq(system, np.array([0, 0, 0, 0, 1.]), rcond=None)[0]
assert np.max(np.abs(pop_f - .25)) < 1e-8

# The bcc site axes come from the nearest host atoms.
site_strains = []
for s in bcc_sites:
    near = neighbours(bcc, s, .5)
    assert len(near) == 2
    u = near[0]/np.linalg.norm(near[0])
    site_strains.append(L2*I3 + (L1 - L2)*np.outer(u, u))


def bcc_response(S, angular_freq, T):
    """Complex relaxing compliance for stress s*S from the rate equations."""
    kT = kB*T
    w = nu_b*np.exp(-Q_b/kT)
    coupling = np.array([np.sum(L*S) for L in site_strains])
    saddle = np.array([0.7*(d @ S @ d)/(d @ d) for i, j, d in bcc_jumps])

    def W(s):
        return rate_matrix(bcc_jumps, 6, -V_b*s*coupling/kT,
                           -V_b*s*saddle/kT, w)
    h = 1e5
    drive = (W(h) - W(-h))/(2*h) @ np.full(6, 1/6)
    dp = np.linalg.solve(1j*angular_freq*np.eye(6) - W(0), drive)
    return c_b*(coupling @ dp)


def strength_formula(n, T):
    G = (n[0]*n[1])**2 + (n[1]*n[2])**2 + (n[2]*n[0])**2
    return 2*c_b*V_b*(L1 - L2)**2*(1 - 3*G)/(9*kB*T)


n100 = np.array([1., 0, 0])
n111 = np.ones(3)/np.sqrt(3)
n_any = np.array([.8, .5, .2])
n_any /= np.linalg.norm(n_any)
for n in (n100, n_any):
    for factor in (.2, 1., 4.):
        for T in (T_b, T_b + 15):
            tau = np.exp(Q_b/(kB*T))/(6*nu_b)
            expected = strength_formula(n, T)/(1 + 1j*factor*omega*tau)
            got = bcc_response(np.outer(n, n), factor*omega, T)
            assert abs(got - expected) < 1e-6*abs(expected)
dJ_b = strength_formula(n100, T_b)
cube_shear = np.array([[0, 1., 0], [1., 0, 0], [0, 0, 0]])
assert abs(bcc_response(np.outer(n111, n111), omega, T_b)) < 1e-8*dJ_b
assert abs(bcc_response(cube_shear, omega, T_b)) < 1e-8*dJ_b
assert abs(bcc_response(np.diag([1., -1., 0]), omega, T_b)) > .1*dJ_b


def bcc_loss(T):
    return -Y_b*bcc_response(np.outer(n100, n100), omega, T).imag


Delta_b = Y_b*dJ_b
peak_b = bcc_loss(T_b)
assert abs(peak_b/(Delta_b/2) - 1) < 1e-6
best = minimize_scalar(lambda T: -bcc_loss(T), bounds=(T_b-30, T_b+30),
                       method="bounded", options={"xatol": 1e-4})
assert abs(best.x - T_b) < 2
finite_peak = Delta_b/(2 + Delta_b)

# Finite stress: full Boltzmann populations against the linear result.
stress = 10e6
coupling100 = np.array([L[0, 0] for L in site_strains])
boltz = np.exp(V_b*stress*coupling100/kT_b)
boltz /= boltz.sum()
full_strain = c_b*(coupling100 @ boltz - coupling100.mean())
nonlinear = full_strain/(dJ_b*stress) - 1
assert abs(nonlinear) < .05
all_b = (bcc_sites[:, None, :] + np.array(list(
    itertools.product((-2, -1, 0, 1, 2), repeat=3)))[None]).reshape(-1, 3)
near_count = len(neighbours(all_b, bcc_sites[0], 1.0)) - 1
near_oxygen = near_count*c_b/3

# False fcc prediction and effects omitted from the ideal fcc result.
scale_f = V_f*Y_f/kT_f
false_peak = .5*c_f*scale_f*np.var(coupling100)
pair_dirs = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1],
                      [1, 0, -1], [0, 1, 1], [0, 1, -1]])/np.sqrt(2)
pair_beta, pair_bind = .5, .10*eV
pair_var = np.var(pair_beta*((pair_dirs @ n100)**2 - 1/3))
z_f = len(fcc_jumps)/4
pair_c = z_f/2*c_f**2*np.exp(pair_bind/kT_f)
assert pair_c < .1*c_f
pair_peak = .5*pair_c*scale_f*pair_var
all_pair_peak = .5*(c_f/2)*scale_f*pair_var

w_f = nu_f*np.exp(-Q_f/kT_f)
D_f = .5*w_f*a_f**2*sum(d[0]**2 for i, j, d in fcc_jumps if i == 0)
assert abs(D_f/(w_f*a_f**2) - 1) < 1e-12
thickness = 10e-6
N = 200
diffusion = np.diag(np.full(N, 2.)) - np.eye(N, k=1) - np.eye(N, k=-1)
diffusion[0, 0] = diffusion[-1, -1] = 1
slowest = np.linalg.eigvalsh(diffusion)[1]*N**2
assert abs(slowest/np.pi**2 - 1) < 1e-4
tau_G = thickness**2/(np.pi**2*D_f)
Delta_G = c_f*scale_f*L_f**2
# Bending: equilibrium oxygen profile and the curvature it adds.
x = (np.arange(2000) + .5)/2000 - .5
edge = 1e-3
profile = np.exp(edge*x)
profile = c_f*(profile/profile.mean() - 1)
curvature = L_f*np.mean(profile*x)/np.mean(x*x)
assert abs(curvature/(c_f*L_f*edge) - 1) < 1e-5
G_loss = Delta_G*omega*tau_G/(1 + (omega*tau_G)**2)

tet_gap, tet_dL = .50*eV, .10
tet_weight = 2*np.exp(-tet_gap/kT_f)
p_tet = tet_weight/(1 + tet_weight)
tet_peak = .5*c_f*scale_f*p_tet*(1 - p_tet)*tet_dL**2
tunnel = 1 + (2*np.pi*hbar*nu_f/kT_f)**2/24
T_cross = hbar*nu_f/kB
assert max(pair_peak, all_pair_peak, G_loss, tet_peak) < false_peak

print("SYMMETRY AND MODEL-ENERGY TESTS")
print(f"site operations fcc oct, bcc oct: {len(ops_fcc)}, {len(ops_bcc)}")
print(f"site operations fcc tetrahedral: {len(ops_tet)}")
print(f"operations off-centre [111], pair [110]: "
      f"{len(ops_off)}, {len(ops_pair)}")
print("fcc model dipole diagonal (eV):", np.round(np.diag(P_fcc), 4))
print("bcc model dipole diagonal (eV):", np.round(np.diag(P_bcc), 4))
print("test strain xx,yy,zz (%):", np.round(100*np.diag(strain), 2))
print("test strain xy,xz,yz (%):",
      np.round(100*strain[[0, 0, 1], [1, 2, 2]], 2))
print(f"strained fcc site-energy spread (eV): {np.ptp(E_fcc):.1e}")
print(f"strained bcc site-energy spread (meV): {1000*np.ptp(E_bcc):.2f}")
print(f"fcc rate ratio if jumps were straight: {barrier_ratio:.2f}")
print("strained fcc populations:", np.round(pop_f, 6))
print("BCC EXAMPLE, ROUGH NIOBIUM-LIKE PARAMETERS")
print(f"frequency (Hz): {freq:.1f}; a (nm): {a_b*1e9:.2f}")
print(f"oxygen per host atom: {c_b:.1e}; modulus (GPa): {Y_b/1e9:.0f}")
print(f"barrier (eV): {Q_b/eV:.2f}; rate prefactor (1/s): {nu_b:.1e}")
print(f"strain factors L1, L2: {L1:.2f}, {L2:.2f}")
print(f"volume per host atom (nm^3): {V_b*1e27:.5f}")
print(f"temperature at omega tau = 1 (K): {T_b:.1f}")
print(f"temperature of maximum loss (K): {best.x:.1f}")
print(f"relaxing compliance [100] (1/TPa): {dJ_b*1e12:.4f}")
print(f"relaxation strength [100]: {Delta_b:.5f}")
print(f"loss at omega tau = 1, [100]: {peak_b:.5f}")
print(f"same loss with finite strength: {finite_peak:.5f}")
for T in (T_b - 30, T_b + 30):
    print(f"bcc loss at {T:.1f} K: {bcc_loss(T):.5f}")
print(f"stress amplitude (MPa): {stress/1e6:.0f}")
print(f"finite-stress change of strain (%): {100*nonlinear:.3f}")
print(f"other oct sites within one a: {near_count}")
print(f"mean oxygen number there if randomly placed: {near_oxygen:.4f}")
print("FCC EXAMPLE, ROUGH COPPER-LIKE PARAMETERS, CUBE-AXIS TENSION")
print(f"a (nm): {a_f*1e9:.2f}; modulus (GPa): {Y_f/1e9:.0f}")
print(f"oxygen per host atom: {c_f:.1e}; strain factor: {L_f:.2f}")
print(f"barrier (eV): {Q_f/eV:.2f}; rate prefactor (1/s): {nu_f:.1e}")
print(f"volume per host atom (nm^3): {V_f*1e27:.5f}")
print(f"temperature at 12 w = omega (K): {T_f:.1f}")
print(f"jump rate to one neighbour (1/s): {w_f:.4f}")
print(f"false peak if site had bcc anisotropy: {false_peak:.2e}")
print(f"assumed pair anisotropy: {pair_beta:.2f}")
print(f"assumed pair binding (eV): {pair_bind/eV:.2f}")
print(f"thermal pairs per host atom: {pair_c:.2e}")
print(f"thermal-pair peak loss: {pair_peak:.2e}")
print(f"peak loss if all oxygen is paired: {all_pair_peak:.2e}")
print(f"diffusion coefficient (cm^2/s): {D_f*1e4:.2e}")
print(f"Gorsky length (um): {thickness*1e6:.0f}; time (s): {tau_G:.2e}")
print(f"Gorsky strength: {Delta_G:.2e}; loss at 1 Hz: {G_loss:.2e}")
print(f"assumed tetrahedral energy (eV): {tet_gap/eV:.2f}")
print(f"assumed oct-tet strain difference: {tet_dL:.2f}")
print(f"tetrahedral fraction: {p_tet:.2e}; peak bound: {tet_peak:.2e}")
print(f"leading tunnelling rate factor: {tunnel:.3f}")
print(f"tunnelling crossover temperature (K): {T_cross:.1f}")
print("no test failed")
```

Running it gives:

```
SYMMETRY AND MODEL-ENERGY TESTS
site operations fcc oct, bcc oct: 48, 16
site operations fcc tetrahedral: 24
operations off-centre [111], pair [110]: 6, 8
fcc model dipole diagonal (eV): [2.6894 2.6894 2.6894]
bcc model dipole diagonal (eV): [2.377  0.5115 0.5115]
test strain xx,yy,zz (%): [ 1.  -0.6  0.2]
test strain xy,xz,yz (%): [0.8 0.3 0.4]
strained fcc site-energy spread (eV): 4.4e-16
strained bcc site-energy spread (meV): 29.59
fcc rate ratio if jumps were straight: 34.82
strained fcc populations: [0.25 0.25 0.25 0.25]
BCC EXAMPLE, ROUGH NIOBIUM-LIKE PARAMETERS
frequency (Hz): 1.0; a (nm): 0.33
oxygen per host atom: 1.0e-03; modulus (GPa): 150
barrier (eV): 1.15; rate prefactor (1/s): 1.0e+14
strain factors L1, L2: 0.45, -0.05
volume per host atom (nm^3): 0.01797
temperature at omega tau = 1 (K): 414.6
temperature of maximum loss (K): 414.2
relaxing compliance [100] (1/TPa): 0.1744
relaxation strength [100]: 0.02616
loss at omega tau = 1, [100]: 0.01308
same loss with finite strength: 0.01291
bcc loss at 384.6 K: 0.00227
bcc loss at 444.6 K: 0.00274
stress amplitude (MPa): 10
finite-stress change of strain (%): 0.260
other oct sites within one a: 26
mean oxygen number there if randomly placed: 0.0087
FCC EXAMPLE, ROUGH COPPER-LIKE PARAMETERS, CUBE-AXIS TENSION
a (nm): 0.36; modulus (GPa): 70
oxygen per host atom: 1.0e-05; strain factor: 0.20
barrier (eV): 0.70; rate prefactor (1/s): 1.0e+13
volume per host atom (nm^3): 0.01166
temperature at 12 w = omega (K): 265.6
jump rate to one neighbour (1/s): 0.5236
false peak if site had bcc anisotropy: 6.18e-05
assumed pair anisotropy: 0.50
assumed pair binding (eV): 0.10
thermal pairs per host atom: 4.74e-08
thermal-pair peak loss: 7.32e-08
peak loss if all oxygen is paired: 7.73e-06
diffusion coefficient (cm^2/s): 6.79e-16
Gorsky length (um): 10; time (s): 1.49e+08
Gorsky strength: 8.91e-05; loss at 1 Hz: 9.49e-14
assumed tetrahedral energy (eV): 0.50
assumed oct-tet strain difference: 0.10
tetrahedral fraction: 6.53e-10; peak bound: 7.26e-15
leading tunnelling rate factor: 1.136
tunnelling crossover temperature (K): 76.4
no test failed
```
